**Reaction energy, barriers and silica growth from SiCl₄ and water**

The program works through simple models in which the equilibrium constant K fixes the final state of SiCl₄ hydrolysis, while growth per pulse follows from k = p a J exp(−E/RT) and θ = 1 − exp(−kt). Here p is an orientation factor, a the target area of a site, J the gas flux, E the barrier, t the pulse time and θ the converted fraction of sites. It asserts the atom balance of the surface steps, and it compares the activated flux with quadrature of the Maxwell distribution, the growth per cycle with repeated pulses, and the required temperature with a root search. A diffusive double well, solved for mean first-passage times, shows that a deeper product well multiplies K by 342 and the forward rate by only 1.08. Lowering the barrier instead speeds both directions about 36 times and leaves K within 1 %. With a rough barrier of 90 kJ/mol, an orientation factor of 0.1 and pulses of 10 Torr for 100 s, 95 % SiCl₄ coverage needs 688 K, whereas at 300 K it would take about 1400 years. The output also sizes tunnelling, the reverse reaction, loss of OH sites and heating by the reaction. The barrier and the orientation factor are chosen inputs, so the temperature is a consequence of them and not a prediction from first principles.

## Numerical verification

```python
"""
Result under test: the reaction free energy of SiCl4 + 2 H2O -> SiO2 + 4 HCl
fixes the equilibrium constant K, but growth per pulse is set by the rate k:
    k = p a J exp(-E/RT),  theta = 1 - exp(-k t),  J = P / sqrt(2 pi m kB T)
    1/g = 1/theta_A + 1/theta_B - 1
    T* = E / (R ln(p a J(T*) t / ln(1/(1-theta))))
p: orientation factor, a: target area of a site, J: gas flux, E: barrier,
t: pulse time, theta: converted fraction in one pulse (A: SiCl4, B: water),
g: steady growth per cycle relative to full saturation, T*: temperature for theta.
All material and process parameters are rough, round model inputs.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.stats import poisson

R, KB, NA = const.R, const.k, const.N_A
TORR = const.torr

# Rough inputs, SI units inside the program
dH, dS = -140e3, 80.0              # J/mol, J/(mol K), per SiO2
barrier = 90e3                     # J/mol, both half-reactions
orient = 0.1
area = 0.2e-18                     # m^2
site_density = 3e18                # m^-2
pressure, pulse = 10 * TORR, 100.0
M_SICL4, M_H2O, M_SIO2 = 0.1699, 0.01802, 0.06008   # kg/mol
film_density = 2200.0              # kg/m^3
target = 0.95


def flux(T, M, P=pressure):
    return P / np.sqrt(2 * np.pi * M / NA * KB * T)


def rate(T, M, E=barrier, p=orient):
    return p * area * flux(T, M) * np.exp(-E / (R * T))


def coverage(T, M, E=barrier, p=orient, t=pulse):
    return -np.expm1(-rate(T, M, E, p) * t)


def onset(E=barrier, p=orient, t=pulse):
    need = -np.log(1 - target)
    T = 600.0
    for _ in range(100):
        T = E / (R * np.log(p * area * flux(T, M_SICL4) * t / need))
    return T


def cycle_growth(a, b):
    return a * b / (a + b - a * b)


def log_K(T):
    return -(dH - T * dS) / (R * T)


# --- Atom balance: surface steps must add up to the overall reaction
# species: SiCl4, H2O, HCl, SiO2, OH*, OSiCl3*, OSi(OH)3*
atoms = np.array([[1, 0, 0, 1, 0, 1, 1],      # Si
                  [0, 1, 0, 2, 1, 1, 4],      # O
                  [0, 2, 1, 0, 1, 0, 3],      # H
                  [4, 0, 1, 0, 0, 3, 0]])     # Cl
steps = np.array([[-1, 0, 1, 0, -1, 1, 0],
                  [0, -3, 3, 0, 0, -1, 1],
                  [0, 1, 0, 1, 1, 0, -1]])
assert np.all(atoms @ steps.T == 0)
assert np.array_equal(steps.sum(axis=0), [-1, -2, 4, 1, 0, 0, 0])

# --- Temperature slope of ln K by finite difference
slope = (log_K(600.5) - log_K(599.5)) / 1.0
assert abs(slope / (dH / (R * 600**2)) - 1) < 1e-5

# --- Diffusive double well: rates from mean first-passage times
x = np.linspace(-1.5, 1.5, 301)
dx = x[1] - x[0]
i_react, i_prod = 50, 250                    # minima at x = -1 and x = +1


def profile(top, drop, lowering=0.0):
    """Energy in kB T; lowering acts on the barrier region only."""
    shape = (1 + np.cos(np.pi * x)) / 2
    U = np.where(x < 0, top * shape, -drop + (top + drop) * shape)
    bump = np.where(abs(x) < 1, np.cos(np.pi * x / 2)**4, 0.0)
    return U - lowering * bump


def passage_rate(U, start, end):
    up = np.exp(-np.diff(U) / 2) / dx**2
    down = np.exp(np.diff(U) / 2) / dx**2
    L = np.diag(up, 1) + np.diag(down, -1)
    L -= np.diag(L.sum(axis=1))
    times = np.linalg.solve(L[:end, :end], -np.ones(end))
    return 1 / times[start]


def well_ratio(U):
    w = np.exp(-U)
    return w[x > 1e-9].sum() / w[x < -1e-9].sum()


def both_rates(U):
    n = len(U) - 1
    return (passage_rate(U, i_react, i_prod),
            passage_rate(U[::-1], n - i_prod, n - i_react))


plain, deep, catal = profile(12, 4), profile(12, 10), profile(12, 4, 4)
kf, kr = both_rates(plain)
kf_cat, kr_cat = both_rates(catal)
kf_deep = passage_rate(deep, i_react, i_prod)
K_gain = well_ratio(deep) / well_ratio(plain)
assert abs(kf / kr / well_ratio(plain) - 1) < 0.02
assert abs((kf_cat / kr_cat) / (kf / kr) - 1) < 0.05
assert K_gain > 200 and 0.8 < kf_deep / kf < 1.25
assert kf_cat / kf > 15 and kr_cat / kr > 15


# --- Flux above the barrier by quadrature of the Maxwell distribution
def flux_above(T, M, E):
    speed = np.sqrt(2 * KB * T * NA / M)
    u0 = np.sqrt(E / (R * T))
    integral = quad(lambda u: u * np.exp(-u * u), u0, u0 + 8,
                    epsabs=0, epsrel=1e-10)[0]
    return pressure / (KB * T) * speed / np.sqrt(np.pi) * integral


assert abs(flux_above(600, M_SICL4, 0) / flux(600, M_SICL4) - 1) < 1e-8
boltz = flux_above(600, M_SICL4, barrier) / flux_above(600, M_SICL4, 0)
assert abs(boltz / np.exp(-barrier / (R * 600)) - 1) < 1e-7

# --- Survival of a site under randomly timed hits: explicit Poisson sum
hits = np.arange(400)
survive = np.sum(poisson.pmf(hits, 60.0) * (1 - 0.02)**hits)
assert abs(survive - np.exp(-60.0 * 0.02)) < 1e-10

# --- Growth per cycle from repeated pulses
for a, b in ((0.3, 0.5), (0.05, 0.9)):
    oh = 1.0
    for _ in range(1000):
        grown = oh * a
        oh = oh - grown
        oh = oh + b * (1 - oh)
    assert abs(grown - cycle_growth(a, b)) < 1e-10


# --- Onset temperature against root search on the integrated flux
def integrated_coverage(T, E):
    return -np.expm1(-orient * area * pulse * flux_above(T, M_SICL4, E))


T_on = onset()
for E in (60e3, barrier, 110e3):
    root = brentq(lambda T: integrated_coverage(T, E) - target, 200, 1500)
    assert abs(root - onset(E)) < 1e-3

need = -np.log(1 - target)
E_cold = R * 300 * np.log(orient * area * flux(300, M_SICL4) * pulse / need)
assert abs(integrated_coverage(300, E_cold) - target) < 1e-6


# --- Tunnelling through a parabolic barrier, rough 1000 cm^-1
def reduced_freq(T):
    return const.h * const.c * 1e5 / (KB * T)


def tunnel(T):
    half = reduced_freq(T) / 2
    return half / np.sin(half)


for T in (300.0, T_on):
    s = 2 * np.pi / reduced_freq(T)
    low = -barrier / (R * T)                 # bottom of the real barrier
    f = lambda e: np.exp(-e) / (1 + np.exp(-s * e))
    direct = quad(f, low, 0, limit=200)[0] + quad(f, 0, 60, limit=200)[0]
    assert abs(direct / tunnel(T) - 1) < 1e-3

# --- Reverse reaction of the SiCl4 pulse, all HCl kept in the reactor
dS_half = -50.0                              # J/(mol K), trial value
wall, volume = 0.1, 1e-3                     # m^2, m^3
K_half = np.exp(-(dH / 4 - T_on * dS_half) / (R * T_on))
p_hcl = site_density * wall / volume * KB * T_on
k_on = rate(T_on, M_SICL4)
k_back = k_on * p_hcl / pressure / K_half
theta_eq = k_on / (k_on + k_back)
theta_rev = theta_eq * -np.expm1(-(k_on + k_back) * pulse)
ode = solve_ivp(lambda t, y: k_on * (1 - y) - k_back * y, (0, pulse), [0.0],
                rtol=1e-9, atol=1e-11)
assert abs(ode.y[0, -1] - theta_rev) < 1e-6

# --- Heating by the reaction
heat = site_density * abs(dH) / NA           # J/m^2 per full cycle
wafer_rise = heat / (2e6 * 0.7e-3)           # rough Si heat capacity, 0.7 mm
cool_time = (1e-9)**2 / 1e-6                 # 1 nm spot, rough diffusivity
hot_hits = area * flux(T_on, M_SICL4) * cool_time
assert wafer_rise < 0.01 and hot_hits < 1e-3

full_nm = site_density * M_SIO2 / NA / film_density * 1e9
wait = need / rate(300, M_SICL4)

print(f"Input dH {dH/1e3:.0f} kJ/mol, dS {dS:.0f} J/(mol K), rough")
print(f"Overall dH per HCl released: {dH/4e3:.0f} kJ/mol")
print(f"Input barrier {barrier/1e3:.0f} kJ/mol, orientation {orient}")
print(f"Input pulse {pressure/TORR:.0f} Torr, {pulse:.0f} s each")
print(f"Input target area {area*1e18:.1f} nm^2, "
      f"sites {site_density/1e18:.0f} per nm^2")
print(f"Input molar mass SiCl4 {M_SICL4*1e3:.1f}, H2O {M_H2O*1e3:.2f}, "
      f"SiO2 {M_SIO2*1e3:.2f} g/mol")
print(f"Input film density {film_density/1e3:.1f} g/cm^3")
for T in (300, 600):
    print(f"{T} K: dG {(dH-T*dS)/1e3:.0f} kJ/mol, "
          f"log10 K {log_K(T)/np.log(10):.1f}")
print("Double well, barrier 12 kBT; product drop 4 -> 10 kBT:")
print(f"  K times {K_gain:.0f}, forward rate times {kf_deep/kf:.2f}")
print("Double well, drop 4 kBT; barrier lowered by 4 kBT:")
print(f"  forward rate times {kf_cat/kf:.1f}, "
      f"reverse times {kr_cat/kr:.1f}")
print(f"  K times {(kf_cat/kr_cat)/(kf/kr):.3f}")
print(f"SiCl4 flux at 600 K: {flux(600, M_SICL4)/1e18:.3g} per nm^2 per s")
print(f"SiCl4 hits per site at 600 K: {area*flux(600, M_SICL4):.3g} per s")
print(f"Fraction above barrier: 300 K {np.exp(-barrier/(R*300)):.2e}, "
      f"600 K {np.exp(-barrier/(R*600)):.2e}")
print(f"SiCl4 rate per site: 300 K {rate(300, M_SICL4):.2e}, "
      f"600 K {rate(600, M_SICL4):.2e} 1/s")
print(f"Saturated growth per cycle: {full_nm:.3f} nm")
print("T (K), theta SiCl4, theta H2O, g, growth (nm/cycle):")
for T in (300, 400, 500, 600, 700, 800):
    a, b = coverage(T, M_SICL4), coverage(T, M_H2O)
    g = cycle_growth(a, b)
    print(f"  {T}  {a:.3g}  {b:.3g}  {g:.3g}  {g*full_nm:.3g}")
print(f"T* for {target:.0%} SiCl4 coverage: {T_on:.0f} K "
      f"= {T_on-273.15:.0f} deg C")
print(f"Time for {target:.0%} at 300 K: {wait:.2e} s "
      f"= {wait/const.year:.0f} years")
print(f"Speed-up needed at 300 K: {wait/pulse:.2e}")
print(f"Highest barrier that suffices at 300 K: {E_cold/1e3:.1f} kJ/mol")
print("T* at the same dH, by barrier:")
for E in (40e3, 60e3, 80e3, 100e3, 110e3):
    print(f"  {E/1e3:.0f} kJ/mol: {onset(E):.0f} K")
print(f"T* for orientation 0.01: {onset(p=0.01):.0f} K, "
      f"1: {onset(p=1.0):.0f} K")
print(f"T* for pulse 10 s: {onset(t=10.0):.0f} K, "
      f"1000 s: {onset(t=1000.0):.0f} K")
print(f"Tunnelling factor (1000 cm^-1): 300 K {tunnel(300):.2f}, "
      f"T* {tunnel(T_on):.2f}")
print(f"Reverse step inputs: dS {dS_half:.0f} J/(mol K), "
      f"wall {wall} m^2, volume {volume*1e3:.0f} L")
print(f"Retained HCl at T*: {p_hcl/TORR:.3f} Torr, half-step K {K_half:.2f}")
print(f"Coverage at T* with reverse step: {theta_rev:.4f}, "
      f"equilibrium {theta_eq:.4f}")
print(f"Growth if sites fall to 2 per nm^2: {full_nm*2e18/site_density:.3f} nm")
print(f"All three Cl replaced at T*, each at full site rate: {coverage(T_on, M_H2O)**3:.4f}")
print(f"Heat per saturated cycle: {heat:.2f} J/m^2, "
      f"0.7 mm wafer rise {wafer_rise*1e3:.2f} mK")
print(f"1 nm hot spot lasts {cool_time:.0e} s; hits per site {hot_hits:.1e}")
print("success")
```

Running it gives:

```
Input dH -140 kJ/mol, dS 80 J/(mol K), rough
Overall dH per HCl released: -35 kJ/mol
Input barrier 90 kJ/mol, orientation 0.1
Input pulse 10 Torr, 100 s each
Input target area 0.2 nm^2, sites 3 per nm^2
Input molar mass SiCl4 169.9, H2O 18.02, SiO2 60.08 g/mol
Input film density 2.2 g/cm^3
300 K: dG -164 kJ/mol, log10 K 28.6
600 K: dG -188 kJ/mol, log10 K 16.4
Double well, barrier 12 kBT; product drop 4 -> 10 kBT:
  K times 342, forward rate times 1.08
Double well, drop 4 kBT; barrier lowered by 4 kBT:
  forward rate times 36.0, reverse times 36.3
  K times 0.993
SiCl4 flux at 600 K: 1.1e+07 per nm^2 per s
SiCl4 hits per site at 600 K: 2.2e+06 per s
Fraction above barrier: 300 K 2.14e-16, 600 K 1.46e-08
SiCl4 rate per site: 300 K 6.65e-11, 600 K 3.22e-03 1/s
Saturated growth per cycle: 0.136 nm
T (K), theta SiCl4, theta H2O, g, growth (nm/cycle):
  300  6.65e-09  2.04e-08  5.02e-09  6.83e-10
  400  4.76e-05  0.000146  3.59e-05  4.89e-06
  500  0.00951  0.0289  0.0072  0.00098
  600  0.275  0.628  0.236  0.0322
  700  0.98  1  0.98  0.133
  800  1  1  1  0.136
T* for 95% SiCl4 coverage: 688 K = 414 deg C
Time for 95% at 300 K: 4.50e+10 s = 1428 years
Speed-up needed at 300 K: 4.50e+08
Highest barrier that suffices at 300 K: 40.3 kJ/mol
T* at the same dH, by barrier:
  40 kJ/mol: 298 K
  60 kJ/mol: 452 K
  80 kJ/mol: 609 K
  100 kJ/mol: 767 K
  110 kJ/mol: 846 K
T* for orientation 0.01: 810 K, 1: 598 K
T* for pulse 10 s: 810 K, 1000 s: 598 K
Tunnelling factor (1000 cm^-1): 300 K 3.54, T* 1.21
Reverse step inputs: dS -50 J/(mol K), wall 0.1 m^2, volume 1 L
Retained HCl at T*: 0.021 Torr, half-step K 1.11
Coverage at T* with reverse step: 0.9485, equilibrium 0.9981
Growth if sites fall to 2 per nm^2: 0.091 nm
All three Cl replaced at T*, each at full site rate: 0.9997
Heat per saturated cycle: 0.70 J/m^2, 0.7 mm wafer rise 0.50 mK
1 nm hot spot lasts 1e-12 s; hits per site 2.1e-06
success
```
